**Collapse of a polar state heated through its superheating limit**

The program tests the slow-heating law T − Ts = Ω[γ²c/(ab²)]^(1/3) R^(2/3) for noise-free, overdamped polarization dynamics. Here a, b and c are the Landau coefficients, γ is the damping, R is the heating rate, Ts is the superheating limit, and −Ω is the first zero of the Airy function Ai. It integrates the original equation of motion and asserts the exponent, the prefactor, the Airy trajectory, the comparison bounds and the logarithmic correction. It also asserts that the heating history is forgotten and that the collapse threshold matters at order R. For rough lead titanate parameters at 10⁵ K/s, the leading law gives 0.145 K and direct integration gives 0.152 K. Further assertions cover the damping added by latent heat, the barrier near the limit and the effect of in-plane clamping. The printed nucleation distance of 1.24 K below Ts uses the near-limit cubic barrier outside its range. The full sixth-order free energy with the same attempt count puts local thermal nucleation about 0.48 K below Ts. This shift is still roughly three times the overshoot, so the example describes a uniformly moving region and not a measured transition.

## Program and output

```python
"""Result under test: a polar state heated at constant rate R through its
superheating limit Ts collapses at
    T - Ts = Omega * (gamma^2 c/(a b^2))^(1/3) * R^(2/3)   for slow heating,
where -Omega is the first zero of the Airy function Ai.
G = a(T-T0)P^2/2 - bP^4/4 + cP^6/6 is the free energy density, P the
polarization, gamma the damping in gamma dP/dt = -dG/dP (no noise).
Delta = Ts-T0, Ps = polarization at Ts, t0 = gamma/(a Delta),
r = R t0/Delta is the dimensionless heating rate. SI units inside.
Material numbers are rough values in the regime of lead titanate.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as k_B, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

# Rough model inputs
a, b, c = 7.5e5, 3.0e8, 1.6e9
T0, gamma = 750.0, 1.0
R_example = 1.0e5
thickness, side = 50e-9, 1e-6
heat_capacity, diffusivity = 3.0e6, 1.0e-6
gradient_coeff = 2.0e-10          # energy density g |grad P|^2 / 2
Q12, s11_plus_s12 = -0.026, 5.5e-12
screening_length, sound_speed = 1e-11, 4000.0

Delta = b**2 / (4 * a * c)
Ts, Tc = T0 + Delta, T0 + 0.75 * Delta
Ps = np.sqrt(b / (2 * c))
t0 = gamma / (a * Delta)
Omega = -ai_zeros(1)[0][0]

# Free energy and its derivatives; "excess" means T - T0
p_sym, e_sym = sp.symbols("p e")
G_sym = a*e_sym*p_sym**2/2 - b*p_sym**4/4 + c*p_sym**6/6
G = sp.lambdify((p_sym, e_sym), G_sym, "math")
dG = sp.lambdify((p_sym, e_sym), sp.diff(G_sym, p_sym), "math")
d2G = sp.lambdify((p_sym, e_sym), sp.diff(G_sym, p_sym, 2), "math")


def stationary_polarizations(excess):
    """Positive nonzero stationary points, smallest first."""
    roots = np.roots([c, -b, a * excess])
    real = [q.real for q in roots if abs(q.imag) < 1e-12 and q.real > 0]
    return np.sqrt(np.sort(real))


def reduced_rate(R):
    return R * t0 / Delta


def overshoot_law(R, damping=gamma):
    return Omega * (damping**2 * c / (a * b**2))**(1/3) * R**(2/3)


def integrate_collapse(R, fraction=0.5, depth=None):
    """Integrate the original equation; return overshoot and trajectory."""
    scale = Delta * reduced_rate(R)**(2/3)
    depth = 12 * scale if depth is None else depth
    start = float(stationary_polarizations(Delta - depth)[-1])

    def rhs(t, y):
        return [-dG(y[0], Delta + R * t) / gamma]

    def threshold(t, y):
        return y[0] - fraction * Ps
    threshold.terminal = True
    t_end = (10 * scale + 40 * R * t0) / R
    sol = solve_ivp(rhs, (-depth / R, t_end), [start], method="DOP853",
                    rtol=1e-12, atol=1e-14, events=threshold,
                    dense_output=True)
    assert sol.success and len(sol.t_events[0]) == 1
    return R * sol.t_events[0][0], sol


# Superheating limit: two polar stationary states just below, none just above
assert len(stationary_polarizations(Delta * (1 - 1e-6))) == 2
assert len(stationary_polarizations(Delta * (1 + 1e-6))) == 0
assert abs(stationary_polarizations(Delta * (1 - 1e-8))[-1] / Ps - 1) < 1e-3
P_at_Tc = float(stationary_polarizations(Tc - T0)[-1])
assert abs(G(P_at_Tc, Tc - T0)) < 1e-9 * a * Delta * Ps**2

# Prefactor and exponent against direct integration
rates = [1e2, 1e3, 1e4, 1e5, 1e6]
direct = {R: integrate_collapse(R)[0] for R in rates}
slow_1, trajectory = integrate_collapse(1.0)
slow_2 = integrate_collapse(0.01)[0]
errors = [abs(direct[R] / overshoot_law(R) - 1) for R in rates]
assert all(x < y for x, y in zip(errors, errors[1:]))
assert abs(slow_2 / overshoot_law(0.01) - 1) < 0.003
exponent = np.log(slow_1 / slow_2) / np.log(100)
assert abs(exponent - 2/3) < 0.002

# Logarithmic correction: remainder/(R t0) grows as ln(1/r)/6
rem_1 = (slow_1 - overshoot_law(1.0)) / (1.0 * t0)
rem_2 = (slow_2 - overshoot_law(0.01)) / (0.01 * t0)
log_coefficient = (rem_2 - rem_1) / np.log(100)
assert abs(log_coefficient - 1/6) < 0.01
next_constant = rem_2 - np.log(1 / reduced_rate(0.01)) / 6

# Airy trajectory of w = ln(P^2/Ps^2) inside the bottleneck
tau = (4 * reduced_rate(1.0))**(-1/3)
for sigma in (-2.0, 0.0, 2.0):
    w_direct = 2 * np.log(trajectory.sol(sigma * tau * t0)[0] / Ps)
    Ai, dAi = airy(-sigma)[:2]
    w_airy = -dAi / (2 * tau * Ai)
    assert abs(w_direct / w_airy - 1) < 0.02

# Comparison bounds on the time at which w reaches -delta
delta, R_test = 0.2, 100.0
exit_time = integrate_collapse(R_test, np.exp(-delta/2))[0] / (R_test * t0)
bounds = []
for edge in (delta, -delta):
    strength = ((np.exp(edge) - 1) / edge)**2
    tau_k = (4 * strength * reduced_rate(R_test))**(-1/3)

    def mismatch(sigma):
        Ai, dAi = airy(-sigma)[:2]
        return -dAi / Ai + 2 * strength * tau_k * delta
    bounds.append(tau_k * brentq(mismatch, 1.1, Omega - 1e-6))
assert bounds[0] < exit_time < bounds[1]

# Collapse threshold matters only at order R; history is forgotten
late = integrate_collapse(1.0, 0.2)[0]
early = integrate_collapse(1.0, 0.8)[0]
threshold_time = quad(lambda q: 1 / (2*q*(1-q)**2), 0.2**2, 0.8**2)[0]
assert abs((late - early) / t0 / threshold_time - 1) < 2e-3
from_Tc = integrate_collapse(R_example, depth=Delta / 4)[0]
assert abs(from_Tc / direct[R_example] - 1) < 1e-6

# Latent heat and dissipation, film coupled to the heated block
heat_time = thickness**2 / diffusivity
extra_damping = Ts * a**2 * Ps**2 * heat_time / heat_capacity


def block_overshoot_with_heat(R):
    depth = 12 * Delta * reduced_rate(R)**(2/3)
    start = float(stationary_polarizations(Delta - depth)[-1])

    def rhs(t, y):
        velocity = -dG(y[0], y[1]) / gamma
        heat = (T0 + y[1])*a*y[0]*velocity + gamma*velocity**2
        return [velocity,
                (Delta + R*t - y[1])/heat_time + heat/heat_capacity]

    def threshold(t, y):
        return y[0] - 0.5 * Ps
    threshold.terminal = True
    sol = solve_ivp(rhs, (-depth/R, depth/R), [start, Delta - depth],
                    method="Radau", rtol=1e-9, atol=[1e-12, 1e-10],
                    events=threshold)
    assert sol.success and len(sol.t_events[0]) == 1
    return R * sol.t_events[0][0]


shift_direct = block_overshoot_with_heat(100.0) - direct[100.0]
shift_law = (overshoot_law(100.0, gamma + extra_damping)
             - overshoot_law(100.0) + 100.0 * heat_time)
assert abs(shift_direct / shift_law - 1) < 0.10
heated_example = block_overshoot_with_heat(R_example)


# Critical droplet of the cubic potential phi^2/2 - phi^3/3 in 3 dimensions
def droplet(center):
    def rhs(x, y):
        phi, slope = y[:2]
        return [slope, phi - phi**2 - 2*slope/x,
                2*np.pi*x**2*slope**2,
                4*np.pi*x**2*(phi**2/2 - phi**3/3)]

    def crosses(x, y):
        return y[0]
    crosses.terminal = True

    def turns(x, y):
        return y[1]
    turns.terminal, turns.direction = True, 1
    x0 = 1e-3
    curvature = (center - center**2) / 3
    y0 = [center + curvature*x0**2/2, curvature*x0, 0.0, 0.0]
    sol = solve_ivp(rhs, (x0, 40), y0, method="DOP853", rtol=1e-10,
                    atol=1e-12, events=(crosses, turns))
    return len(sol.t_events[0]) > 0, sol.y[2, -1], sol.y[3, -1]


low, high = 2.0, 6.0
assert not droplet(low)[0] and droplet(high)[0]
for _ in range(42):
    middle = (low + high) / 2
    if droplet(middle)[0]:
        high = middle
    else:
        low = middle
_, gradient_part, potential_part = droplet(low)
assert abs(gradient_part + 3 * potential_part) < 1e-3 * gradient_part
droplet_number = gradient_part + potential_part


def near_limit(distance):
    """Displacement, curvature and uniform barrier just below Ts."""
    shift = np.sqrt(a * distance / (2 * b))
    curvature = 4 * b * Ps * shift
    return shift, curvature, curvature * (2 * shift)**2 / 6


small = 1e-3
P_low, P_high = map(float, stationary_polarizations(Delta - small))
_, curvature_law, barrier_law = near_limit(small)
assert abs(d2G(P_high, Delta - small) / curvature_law - 1) < 0.02
barrier_direct = G(P_low, Delta - small) - G(P_high, Delta - small)
assert abs(barrier_direct / barrier_law - 1) < 0.02


def nucleation(distance):
    """Near-limit cubic barrier over kT, correlation length, relaxation time."""
    shift, curvature, _ = near_limit(distance)
    length = np.sqrt(gradient_coeff / curvature)
    energy = droplet_number * curvature * (2*shift)**2 * length**3
    return energy/(k_B*(Ts - distance)), length, gamma/curvature


volume = thickness * side**2


def nucleation_balance(distance):
    barrier, length, relax = nucleation(distance)
    attempts = volume / length**3 * distance / (R_example * relax)
    return barrier - np.log(attempts)


early_distance = brentq(nucleation_balance, 0.1, Delta / 4)
example_law = overshoot_law(R_example)
local_barrier, corr_length, _ = nucleation(example_law)
uniform_barrier = near_limit(example_law)[2] * volume / (k_B * Ts)

# In-plane clamping: Legendre transform at zero in-plane strain
stress, pol, q_s, s_s = sp.symbols("stress pol q s")
gibbs = -s_s*stress**2 - 2*stress*q_s*pol**2
strain = -sp.diff(gibbs, stress) / 2
clamped_stress = sp.solve(strain, stress)[0]
quartic = sp.expand(gibbs.subs(stress, clamped_stress)).coeff(pol, 4)
b_clamped = b - 4 * Q12**2 / s11_plus_s12
b_symbolic = b - 4 * float(quartic.subs({q_s: Q12, s_s: s11_plus_s12}))
assert abs(b_clamped / b_symbolic - 1) < 1e-12
screening_shift = 2*screening_length / (epsilon_0*thickness*a)

r_example = reduced_rate(R_example)
bottleneck = t0 * (4 * r_example)**(-1/3)
log_term = R_example * t0 * np.log(1 / r_example) / 6

print(f"a = {a:.2e} J m/(C^2 K)")
print(f"b = {b:.2e} J m^5/C^4")
print(f"c = {c:.2e} J m^9/C^6")
print(f"damping gamma = {gamma:.2f} ohm m")
print(f"T0 = {T0:.2f} K")
print(f"equal-energy temperature Tc = {Tc:.2f} K")
print(f"superheating limit Ts = {Ts:.2f} K")
print(f"Delta = Ts - T0 = {Delta:.2f} K")
print(f"Ps = {Ps*100:.2f} uC/cm2")
print(f"t0 = {t0*1e9:.2f} ns")
print(f"Omega = {Omega:.5f}")
print(f"example rate R = {R_example:.1e} K/s")
print(f"reduced rate r = {r_example:.3e}")
print(f"bottleneck time = {bottleneck*1e9:.1f} ns")
print(f"prefactor = {overshoot_law(1.0):.4e} K/(K/s)^(2/3)")
for R in rates:
    print(f"R={R:.0e} K/s: law {overshoot_law(R):.5f} K, "
          f"direct {direct[R]:.5f} K")
print(f"example collapse temperature, direct = "
      f"{Ts + direct[R_example]:.3f} K")
print(f"exponent from 0.01 and 1 K/s = {exponent:.5f}")
print(f"log coefficient, direct = {log_coefficient:.4f} (1/6 expected)")
print(f"next constant, in R*t0 = {next_constant:.3f}")
print(f"example log term = {log_term:.5f} K")
print(f"bounds test at {R_test:.0f} K/s, delta = {delta:.1f}:")
print(f"  {bounds[0]:.2f} < {exit_time:.2f} < {bounds[1]:.2f} (t/t0)")
print(f"time from 0.8 Ps to 0.2 Ps = {threshold_time:.3f} t0")
print(f"law for gamma = 0.001 ohm m, without latent heat: "
      f"{overshoot_law(R_example, 1e-3)*1000:.3f} mK")
print(f"membrane thickness = {thickness*1e9:.0f} nm")
print(f"membrane side = {side*1e9:.0f} nm")
print(f"heat capacity = {heat_capacity:.1e} J/(m^3 K)")
print(f"thermal diffusivity = {diffusivity:.1e} m^2/s")
print(f"heat-exchange time = {heat_time*1e9:.2f} ns")
print(f"latent-heat extra damping = {extra_damping:.4f} ohm m")
print(f"block overshoot with heat = {heated_example:.5f} K")
print(f"gradient coefficient = {gradient_coeff:.1e} J m^3/C^2")
print(f"critical droplet number = {droplet_number:.2f}")
print(f"at distance {example_law:.4f} K below Ts:")
print(f"  correlation length = {corr_length*1e9:.2f} nm")
print(f"  local nucleation barrier, cubic form = {local_barrier:.2f} kT")
print(f"  uniform-membrane barrier = {uniform_barrier:.3g} kT")
print(f"cubic form (out of range): nucleation {early_distance:.2f} K below Ts")
print(f"Q12 = {Q12:.3f} m^4/C^2")
print(f"s11+s12 = {s11_plus_s12:.1e} 1/Pa")
print(f"b if clamped in plane = {b_clamped:.2e} J m^5/C^4")
print(f"screening length = {screening_length*1e9:.3f} nm")
print(f"screening lowers T0 and Ts by {screening_shift:.1f} K")
print(f"sound speed = {sound_speed:.0f} m/s")
print(f"acoustic transit time = {side/sound_speed*1e9:.2f} ns")
print("verified")
```

Printed output:

```
a = 7.50e+05 J m/(C^2 K)
b = 3.00e+08 J m^5/C^4
c = 1.60e+09 J m^9/C^6
damping gamma = 1.00 ohm m
T0 = 750.00 K
equal-energy temperature Tc = 764.06 K
superheating limit Ts = 768.75 K
Delta = Ts - T0 = 18.75 K
Ps = 30.62 uC/cm2
t0 = 71.11 ns
Omega = 2.33811
example rate R = 1.0e+05 K/s
reduced rate r = 3.793e-04
bottleneck time = 618.9 ns
prefactor = 6.7164e-05 K/(K/s)^(2/3)
R=1e+02 K/s: law 0.00145 K, direct 0.00146 K
R=1e+03 K/s: law 0.00672 K, direct 0.00685 K
R=1e+04 K/s: law 0.03117 K, direct 0.03218 K
R=1e+05 K/s: law 0.14470 K, direct 0.15174 K
R=1e+06 K/s: law 0.67164 K, direct 0.71005 K
example collapse temperature, direct = 768.902 K
exponent from 0.01 and 1 K/s = 0.66716
log coefficient, direct = 0.1669 (1/6 expected)
next constant, in R*t0 = -0.256
example log term = 0.00934 K
bounds test at 100 K/s, delta = 0.2:
  188.11 < 202.29 < 214.23 (t/t0)
time from 0.8 Ps to 0.2 Ps = 2.745 t0
law for gamma = 0.001 ohm m, without latent heat: 1.447 mK
membrane thickness = 50 nm
membrane side = 1000 nm
heat capacity = 3.0e+06 J/(m^3 K)
thermal diffusivity = 1.0e-06 m^2/s
heat-exchange time = 2.50 ns
latent-heat extra damping = 0.0338 ohm m
block overshoot with heat = 0.15500 K
gradient coefficient = 2.0e-10 J m^3/C^2
critical droplet number = 43.66
at distance 0.1447 K below Ts:
  correlation length = 6.36 nm
  local nucleation barrier, cubic form = 3.79 kT
  uniform-membrane barrier = 2.81e+03 kT
cubic form (out of range): nucleation 1.24 K below Ts
Q12 = -0.026 m^4/C^2
s11+s12 = 5.5e-12 1/Pa
b if clamped in plane = -1.92e+08 J m^5/C^4
screening length = 0.010 nm
screening lowers T0 and Ts by 60.2 K
sound speed = 4000 m/s
acoustic transit time = 0.25 ns
verified
```
